# Melt-threshold fluence of oxide-capped silicon under 308 nm laser pulses: a numerical check

```python
# RESULT UNDER TEST
# For a lossless oxide (index n_ox, thickness d) on thick silicon (index n + i*kappa),
# at normal incidence, the reciprocal of the absorbed fraction A is a sinusoid:
#   1/A = a + b*cos(x) + c*sin(x),   x = 4*pi*n_ox*d/wavelength.
# The incident melt threshold is F_abs/A, where F_abs is the absorbed fluence
# that just brings the silicon surface to its melting point.
# Optical lengths are in nm; thermal quantities are in SI; time factor exp(-i*omega*t).
import numpy as np
from scipy import constants
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfcx

WAVELENGTH = 308.0            # nm, XeCl excimer laser
N_SI = 5.0 + 3.6j             # rough typical value, cold crystalline silicon
N_OX = 1.485                  # rough typical value, silicon dioxide
N_SI_HOT = 4.0 + 4.0j         # trial pair for sizing the effect of heating
OXIDE_INDEX_RISE = 0.015      # rough rise of the oxide index when hot
LINEWIDTH = 0.5               # nm, rough full laser linewidth
PULSE = 30e-9                 # s, flat pulse
T_START, T_MELT = 300.0, 1685.0   # K
HEAT_SI, HEAT_OX = 2.2e6, 2.4e6   # J/(m^3 K), rough
K_SI_300, K_POWER, K_OX = 150.0, 1.2, 2.0   # W/(m K), exponent, W/(m K), rough


def matrix_absorptance(d, n_si=N_SI, n_ox=N_OX, lam=WAVELENGTH):
    """Absorbed fraction 1 - |r|^2 from the transfer matrix."""
    delta = 2 * np.pi * n_ox * d / lam
    matrix = np.array([[np.cos(delta), -1j * np.sin(delta) / n_ox],
                       [-1j * n_ox * np.sin(delta), np.cos(delta)]])
    e_top, h_top = matrix @ np.array([1.0, n_si])
    return 1 - abs((e_top - h_top) / (e_top + h_top)) ** 2


def sinusoid_coefficients(n_si=N_SI, n_ox=N_OX):
    n, kappa, size2, ox2 = n_si.real, n_si.imag, abs(n_si) ** 2, n_ox ** 2
    a = (4 * n + (1 + ox2) * (1 + size2 / ox2)) / (8 * n)
    b = (ox2 - 1) * (size2 - ox2) / (8 * n * ox2)
    c = -kappa * (ox2 - 1) / (4 * n * n_ox)
    return a, b, c


def wave_equation_heating(d, step=0.05, depth=150.0):
    """Solve E'' + k0^2 eps E = 0 on a grid; return silicon depth (nm) and
    the fraction of incident power dissipated above that depth."""
    k0 = 2 * np.pi / WAVELENGTH
    ox_cells = int(np.ceil(d / step))
    si_cells = int(round(depth / step))
    width = np.concatenate([np.full(ox_cells, d / max(ox_cells, 1)),
                            np.full(si_cells, step)])
    eps = np.concatenate([np.full(ox_cells, N_OX ** 2 + 0j),
                          np.full(si_cells, N_SI ** 2)])
    inverse = 1 / width
    half_mass = k0 ** 2 * eps * width / 2
    diagonal = half_mass - inverse
    diagonal[1:] += half_mass[:-1] - inverse[:-1]
    diagonal[0] += 1j * k0                      # outgoing reflected wave
    bands = np.zeros((3, len(width)), complex)
    bands[0, 1:] = inverse[:-1]
    bands[1] = diagonal
    bands[2, :-1] = inverse[:-1]
    drive = np.zeros(len(width), complex)
    drive[0] = 2j * k0                          # incident wave of unit amplitude
    intensity = np.abs(np.append(solve_banded((1, 1), bands, drive), 0)) ** 2
    heat = k0 * eps.imag * width * (intensity[:-1] + intensity[1:]) / 2
    z = step * np.arange(si_cells + 1)
    return z, np.concatenate([[0.0], np.cumsum(heat[ox_cells:])])


def si_conductivity(temp):
    # The cap at the melting point only tames trial runs above threshold.
    return K_SI_300 * (T_START / np.minimum(temp, T_MELT)) ** K_POWER


ABSORPTION_DEPTH = WAVELENGTH / (4 * np.pi * N_SI.imag)


def exponential_heating(z):
    return 1 - np.exp(-z / ABSORPTION_DEPTH)


def silicon_temperature(fluence, cumulative, cap=0.0, steps=200, growth=1.05,
                        conduct=si_conductivity, absorb=None):
    """Silicon surface temperature at pulse end; implicit finite volumes.
    cumulative(z): fraction of the fluence deposited above silicon depth z (nm).
    absorb(T): optional absorptance that follows the surface temperature."""
    count = int(np.log(1 + 15000 * (growth - 1)) / np.log(growth)) + 1
    si_width = growth ** np.arange(count)       # nm, first cell 1 nm
    ox_cells = int(np.ceil(cap / 2))
    width = 1e-9 * np.concatenate([np.full(ox_cells, cap / max(ox_cells, 1)), si_width])
    edges = np.concatenate([[0.0], np.cumsum(si_width)])
    source = np.concatenate([np.zeros(ox_cells), np.diff(cumulative(edges))])
    source = source * fluence / steps
    capacity = width * HEAT_SI
    capacity[:ox_cells] = width[:ox_cells] * HEAT_OX
    dt = PULSE / steps
    temp = np.full(len(width), T_START)
    conductivity = np.full(len(width), K_OX)
    bands = np.zeros((3, len(width)))
    for _ in range(steps):
        conductivity[ox_cells:] = conduct(temp[ox_cells:])
        resistance = 0.5 * width / conductivity
        link = dt / (resistance[:-1] + resistance[1:])
        bands[0, 1:] = -link
        bands[2, :-1] = -link
        bands[1] = capacity
        bands[1, :-1] += link
        bands[1, 1:] += link
        factor = 1.0 if absorb is None else absorb(temp[ox_cells])
        temp = solve_banded((1, 1), bands, capacity * temp + factor * source,
                            check_finite=False)
    return temp[ox_cells]


def melt_fluence(cumulative, **options):
    return brentq(lambda f: silicon_temperature(f, cumulative, **options) - T_MELT,
                  300.0, 15000.0, xtol=1e-2, rtol=1e-6)


# --- Closed form against the transfer matrix, for several index sets
for n_si, n_ox in [(N_SI, N_OX), (N_SI_HOT, N_OX), (1.2 + 0.3j, 1.9), (3.0 + 0.1j, 2.2)]:
    a, b, c = sinusoid_coefficients(n_si, n_ox)
    for d in (0.0, 13.0, 61.0, 170.0):
        x = 4 * np.pi * n_ox * d / WAVELENGTH
        closed = 1 / (a + b * np.cos(x) + c * np.sin(x))
        assert abs(closed - matrix_absorptance(d, n_si, n_ox)) < 1e-11

# --- Dissipated power and its depth profile from the wave equation
optical_error = 0.0
for d in (0.0, 30.0, 99.0, 160.0):
    z, heated = wave_equation_heating(d)
    optical_error = max(optical_error, abs(heated[-1] - matrix_absorptance(d)))
    assert np.max(np.abs(heated / heated[-1] - exponential_heating(z))) < 1e-3
assert optical_error < 1e-4

# --- Extrema, contrast and steepest slope against a scan of the matrix result
a, b, c = sinusoid_coefficients()
period = WAVELENGTH / (2 * N_OX)
swing = np.hypot(b, c)
modulation = swing / a
phase = np.arctan2(c, b)
d_high = period * (phase % (2 * np.pi)) / (2 * np.pi)
d_low = period * ((phase + np.pi) % (2 * np.pi)) / (2 * np.pi)
contrast = (1 + modulation) / (1 - modulation)
slope = 2 * np.pi / period * modulation / np.sqrt(1 - modulation ** 2)
scan_d = np.linspace(0, period, 2001)
scan = np.array([1 / matrix_absorptance(d) for d in scan_d])
assert abs(scan_d[np.argmax(scan)] - d_high) < 0.1
assert abs(scan_d[np.argmin(scan)] - d_low) < 0.1
assert abs(scan.max() / scan.min() - contrast) < 1e-4
assert abs(np.max(np.abs(np.gradient(np.log(scan), scan_d))) / slope - 1) < 1e-3

# --- Heat solver against the analytic half-space with constant conductivity
k_test = 40.0


def constant_conductivity(temp):
    return np.full_like(temp, k_test)


test_fluence = 1000.0
flux = test_fluence / PULSE
alpha = 1e9 / ABSORPTION_DEPTH
spread = np.sqrt(k_test / HEAT_SI * PULSE)
analytic_rise = flux / k_test * (2 * spread / np.sqrt(np.pi)
                                 - (1 - erfcx(alpha * spread)) / alpha)
numeric_rise = silicon_temperature(test_fluence, exponential_heating,
                                   conduct=constant_conductivity) - T_START
assert abs(numeric_rise / analytic_rise - 1) < 5e-3


# --- Very thick cap: heat divides between oxide and silicon by effusivity
def surface_heating(z):
    return (z > 0).astype(float)


bare_rise = silicon_temperature(test_fluence, surface_heating,
                                conduct=constant_conductivity) - T_START
thick_rise = silicon_temperature(test_fluence, surface_heating, cap=2000.0,
                                 conduct=constant_conductivity) - T_START
effusivity_ratio = np.sqrt(K_OX * HEAT_OX / (k_test * HEAT_SI))
assert abs(bare_rise / thick_rise / (1 + effusivity_ratio) - 1) < 1e-2

# --- Absorbed threshold, its numerical convergence, and the direct incident road
f_abs = melt_fluence(exponential_heating)
f_fine = melt_fluence(exponential_heating, steps=400, growth=1.03)
assert abs(f_fine / f_abs - 1) < 1e-2
for d in (30.0, 99.0):
    z, heated = wave_equation_heating(d)
    direct = melt_fluence(lambda depth: np.interp(depth, z, heated))
    assert abs(direct * matrix_absorptance(d) / f_abs - 1) < 1e-3

# --- Table with and without the heat taken up by the oxide
table_d = np.array([0.0, 25.0, d_low, 75.0, d_high, period,
                    d_low + period, d_high + period])
table_a = np.array([matrix_absorptance(d) for d in table_d])
loaded = np.array([f_abs if d == 0 else melt_fluence(exponential_heating, cap=d)
                   for d in table_d])
assert np.all(np.diff(loaded) > 0)
inert_threshold = f_abs / table_a
loaded_threshold = loaded / table_a

# --- Absorptance drifting with temperature: threshold lies inside the bracket
hot_rows = []
for d in (0.0, d_low, d_high):
    cold, hot = matrix_absorptance(d), matrix_absorptance(d, N_SI_HOT)

    def drifting(temp, cold=cold, hot=hot):
        share = min(max((temp - T_START) / (T_MELT - T_START), 0.0), 1.0)
        return cold + (hot - cold) * share

    drift = melt_fluence(exponential_heating, absorb=drifting)
    assert f_abs / max(cold, hot) < drift < f_abs / min(cold, hot)
    hot_rows.append((d, f_abs / cold, drift, f_abs / hot))

# --- Sizes of other neglected effects
warm_oxide = max(abs(matrix_absorptance(d) / matrix_absorptance(d, n_ox=N_OX + OXIDE_INDEX_RISE) - 1)
                 for d in scan_d[::10])
lines = WAVELENGTH + np.linspace(-LINEWIDTH / 2, LINEWIDTH / 2, 21)
line_effect = max(abs(np.mean([matrix_absorptance(d, lam=w) for w in lines])
                      / matrix_absorptance(d) - 1) for d in table_d)
f_conductive = melt_fluence(exponential_heating,
                            conduct=lambda temp: 1.2 * si_conductivity(temp))
radiated = constants.Stefan_Boltzmann * T_MELT ** 4 * PULSE
photon = constants.h * constants.c / (WAVELENGTH * 1e-9) / constants.e

# --- Output; 1 mJ/cm2 = 10 J/m2
print(f"wavelength {WAVELENGTH:.0f} nm, photon energy {photon:.3f} eV")
print(f"silicon index {N_SI.real:.2f} + {N_SI.imag:.2f}i, oxide index {N_OX:.3f}")
print(f"flat pulse {PULSE*1e9:.0f} ns, start {T_START:.0f} K, melting point {T_MELT:.0f} K")
print(f"heat capacity: silicon {HEAT_SI/1e6:.1f}, oxide {HEAT_OX/1e6:.1f} MJ/(m3 K)")
print(f"silicon conductivity {K_SI_300:.0f} W/(m K) at 300 K, falling as T^-{K_POWER:.1f}")
print(f"silicon conductivity at melting point {si_conductivity(T_MELT):.1f} W/(m K)")
print(f"oxide conductivity {K_OX:.1f} W/(m K)")
print(f"absorption depth in silicon {ABSORPTION_DEPTH:.2f} nm")
print(f"coefficients of 1/A: a {a:.4f}, b {b:.4f}, c {c:.4f}")
print(f"amplitude of 1/A {swing:.4f}, modulation m {modulation:.4f}")
print(f"phase x0 {phase:.4f} rad")
print(f"period in oxide thickness {period:.2f} nm")
print(f"quarter-wave thickness {period/2:.2f} nm")
print(f"lowest threshold at {d_low:.2f} nm, highest at {d_high:.2f} nm")
print(f"highest/lowest threshold, inert cap {contrast:.4f}")
print(f"steepest relative threshold slope {100*slope:.2f} % per nm")
print(f"largest matrix minus wave-equation absorptance {optical_error:.1e}")
print(f"absorbed melt threshold, bare silicon {f_abs/10:.1f} mJ/cm2")
print(f"change on refined heat grid {100*(f_fine/f_abs-1):.2f} %")
print(f"mean inert-cap incident threshold {a*f_abs/10:.1f} mJ/cm2")
print(f"amplitude of inert-cap threshold {swing*f_abs/10:.1f} mJ/cm2")
print("columns: oxide nm | A | inert-cap F_th | F_abs with cap | corrected F_th (mJ/cm2)")
for row in zip(table_d, table_a, inert_threshold, loaded, loaded_threshold):
    print(f"{row[0]:7.2f} | {row[1]:.4f} | {row[2]/10:.1f} | {row[3]/10:.1f} | {row[4]/10:.1f}")
print(f"corrected threshold ratio, {d_high:.1f} nm to {d_low:.1f} nm: "
      f"{loaded_threshold[4]/loaded_threshold[2]:.4f}")
print(f"heat-load rise of threshold at {d_low:.1f} nm {100*(loaded[2]/f_abs-1):.1f} %")
print(f"heat-load rise of threshold at {d_high:.1f} nm {100*(loaded[4]/f_abs-1):.1f} %")
print(f"trial hot silicon index {N_SI_HOT.real:.1f} + {N_SI_HOT.imag:.1f}i")
print("columns: oxide nm | F_th cold optics | drifting optics | hot optics (mJ/cm2)")
for row in hot_rows:
    print(f"{row[0]:7.2f} | {row[1]/10:.1f} | {row[2]/10:.1f} | {row[3]/10:.1f}")
print(f"oxide index rise {OXIDE_INDEX_RISE:.3f}: threshold change up to {100*warm_oxide:.2f} %")
print(f"linewidth {LINEWIDTH:.1f} nm: absorptance change up to {100*line_effect:.4f} %")
print(f"silicon conductivity +20 %: absorbed threshold {100*(f_conductive/f_abs-1):+.1f} %")
print(f"black-body loss at melting point over one pulse {radiated/10:.5f} mJ/cm2")
print("checks complete")
```

Printed output:

```
wavelength 308 nm, photon energy 4.025 eV
silicon index 5.00 + 3.60i, oxide index 1.485
flat pulse 30 ns, start 300 K, melting point 1685 K
heat capacity: silicon 2.2, oxide 2.4 MJ/(m3 K)
silicon conductivity 150 W/(m K) at 300 K, falling as T^-1.2
silicon conductivity at melting point 18.9 W/(m K)
oxide conductivity 2.0 W/(m K)
absorption depth in silicon 6.81 nm
coefficients of 1/A: a 1.9595, b 0.4885, c -0.1461
amplitude of 1/A 0.5099, modulation m 0.2602
phase x0 -0.2906 rad
period in oxide thickness 103.70 nm
quarter-wave thickness 51.85 nm
lowest threshold at 47.06 nm, highest at 98.91 nm
highest/lowest threshold, inert cap 1.7035
steepest relative threshold slope 1.63 % per nm
largest matrix minus wave-equation absorptance 1.8e-06
absorbed melt threshold, bare silicon 190.8 mJ/cm2
change on refined heat grid -0.12 %
mean inert-cap incident threshold 373.9 mJ/cm2
amplitude of inert-cap threshold 97.3 mJ/cm2
columns: oxide nm | A | inert-cap F_th | F_abs with cap | corrected F_th (mJ/cm2)
   0.00 | 0.4085 | 467.1 | 190.8 | 467.1
  25.00 | 0.5432 | 351.3 | 198.5 | 365.5
  47.06 | 0.6899 | 276.6 | 205.3 | 297.6
  75.00 | 0.4946 | 385.7 | 213.5 | 431.6
  98.91 | 0.4050 | 471.2 | 219.9 | 542.9
 103.70 | 0.4085 | 467.1 | 221.0 | 541.1
 150.76 | 0.6899 | 276.6 | 230.1 | 333.5
 202.61 | 0.4050 | 471.2 | 235.1 | 580.4
corrected threshold ratio, 98.9 nm to 47.1 nm: 1.8244
heat-load rise of threshold at 47.1 nm 7.6 %
heat-load rise of threshold at 98.9 nm 15.2 %
trial hot silicon index 4.0 + 4.0i
columns: oxide nm | F_th cold optics | drifting optics | hot optics (mJ/cm2)
   0.00 | 467.1 | 482.2 | 488.9
  47.06 | 276.6 | 284.3 | 287.7
  98.91 | 471.2 | 488.3 | 496.0
oxide index rise 0.015: threshold change up to 1.41 %
linewidth 0.5 nm: absorptance change up to 0.0004 %
silicon conductivity +20 %: absorbed threshold +9.4 %
black-body loss at melting point over one pulse 0.00137 mJ/cm2
checks complete
```
